# Comment on the Sharvin value as an upper bound for slit conductance: test program

```python
"""Superballistic conductance of a slit in a two-dimensional electron gas.

Result under test: momentum-conserving collisions that relax all other angular
harmonics at one rate v/l lift the conductance G of a slit of width w above the
Sharvin value G_S.  For w >> l (l = collision mean free path) G tends to the
Stokes value G_vis = pi n^2 e^2 w^2 / (32 eta), and for w << l the leading
excess is G_S (w/4l) ln(l/w).  The coefficient 1/4 belongs to the single rate
and changes when the harmonics relax at different rates.  G_S + G_vis is an
interpolation.

Symbols: n density, m mass, v Fermi speed, eta = n m v l/4 viscosity,
kl = wave number along the wall times l, M = current response of the fluid to
a normal force on the wall line, in units where l = v = 1.
Wall model: a line force that cancels the normal current at each wall point.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import spherical_jn

pi = np.pi


def line_response(kl):
    """Closed form of M."""
    x = 1.0 / kl
    return x / 2 + (1 + (x + 1 / x) * np.arctan(x)) / pi


def ladder_response(kl, third_rate):
    """M by quadrature over k_y; harmonic 3 relaxes at third_rate, others at 1."""
    t, wt = np.polynomial.legendre.leggauss(64)
    phi, wt = (t + 1) * pi / 4, wt * pi / 4
    q = kl[:, None] / np.cos(phi)
    c = q**2 / 4
    tail = (1 + np.sqrt(1 + q**2)) / 2
    second = 1 + c / (third_rate + c / tail)
    return kl / pi * ((second / c) @ wt)


def angular_solution(kx, ky, count=400):
    """Mean normal velocity from the kinetic equation on discrete angles."""
    th = 2 * pi * np.arange(count) / count
    conserve = (1 + 2 * np.cos(th[:, None] - th[None, :])) / count
    matrix = np.diag(1 + 1j * (kx * np.cos(th) + ky * np.sin(th))) - conserve
    f = np.linalg.solve(matrix, 2 * np.sin(th).astype(complex))
    return np.mean(np.sin(th) * f).real


# --- kinetic response against its closed form, and the viscosity
for kx, ky in [(1.3, 0.7), (0.4, -2.0), (3.0, 0.5)]:
    q2 = kx**2 + ky**2
    formula = kx**2 / q2 * 2 / (np.sqrt(1 + q2) - 1)
    assert abs(angular_solution(kx, ky) / formula - 1) < 1e-8
kx, ky = 0.02, 0.01
viscosity_factor = kx**2 / ((kx**2 + ky**2)**2 * angular_solution(kx, ky))
assert abs(viscosity_factor - 0.25) < 1e-3
kl_test = np.geomspace(1e-2, 1e2, 60)
assert np.allclose(ladder_response(kl_test, 1.0), line_response(kl_test),
                   rtol=1e-5)
assert np.all(np.diff(line_response(kl_test)) < 0)
assert np.all(line_response(kl_test) > 2 / pi)

# --- slit equation in even Legendre functions (Fourier: spherical Bessel)
edges = np.concatenate([[0.0], np.geomspace(1e-8, 2, 40),
                        np.arange(4.0, 4002.0, 2.0)])
t10, w10 = np.polynomial.legendre.leggauss(10)
half = np.diff(edges) / 2
q_nodes = (edges[:-1, None] + half[:, None] * (t10 + 1)).ravel()
q_weights = (half[:, None] * w10).ravel()
degrees = 2 * np.arange(40)
bessel = np.array([spherical_jn(int(d), q_nodes) for d in degrees])


def slit_ratio(w_over_l, size=40, third_rate=None):
    """G / G_S of the slit."""
    kl = q_nodes / (w_over_l / 2)
    if third_rate is None:
        response = line_response(kl)
    else:
        response = ladder_response(kl, third_rate)
    deficit = pi / 2 - 1 / response
    b = bessel[:size]
    matrix = np.diag(pi / (2 * degrees[:size] + 1))
    matrix = matrix - 4 / pi * (b * (q_weights * deficit)) @ b.T
    drive = np.zeros(size)
    drive[0] = pi
    return np.linalg.solve(matrix, drive)[0]


assert abs(slit_ratio(200.0, 28) / slit_ratio(200.0) - 1) < 1e-4


# --- free-flight perturbation: collisions in the annulus r1 < r/w < r2
def annulus_gain(r1, r2, momentum_conserved):
    """Change of G/G_S divided by w/l, lengths in units of w."""
    t, wt = np.polynomial.legendre.leggauss(40)
    log_r = np.log(r1) + (t + 1) / 2 * np.log(r2 / r1)
    beta = (t + 1) * pi / 2
    r = np.exp(log_r)[:, None]
    x, y = r * np.cos(beta), r * np.sin(beta)
    cone = np.arctan((x + 0.5) / y) - np.arctan((x - 0.5) / y)
    weight = -(cone / (2 * pi))**2
    if momentum_conserved:
        weight = weight + 2 * (np.sin(cone / 2) / pi)**2
    area = (wt * np.log(r2 / r1) / 2)[:, None] * (wt * pi / 2) * r**2
    return 2 * pi * np.sum(weight * area)


gain_conserving = annulus_gain(100, 1000, True)
gain_relaxing = annulus_gain(100, 1000, False)
excess_4 = (slit_ratio(1e-4) - 1) / 1e-4
excess_3 = (slit_ratio(1e-3) - 1) / 1e-3
assert abs(gain_conserving - np.log(10) / 4) < 1e-3
assert abs((excess_4 - excess_3) - gain_conserving) < 0.015
assert gain_relaxing < 0

# --- example parameters (SI)
density = 2.5e15
mass = 0.07 * sc.m_e
temperature = 20.0
mfp = 400e-9
width = 800e-9
mobility = 100.0
reservoir = 10e-6
thickness = 50e-9
k_f = np.sqrt(2 * pi * density)
v_f = sc.hbar * k_f / mass
e_f = (sc.hbar * k_f)**2 / (2 * mass)
kt = sc.k * temperature
eta = density * mass * v_f * mfp / 4


def sharvin(w):
    return 2 * sc.e**2 / sc.h * k_f * w / pi


def stokes(w):
    return pi * (density * sc.e * w)**2 / (32 * eta)


dos = mass / (pi * sc.hbar**2)
flux = quad(lambda a: np.sin(a) / (2 * pi), 0, pi)[0]
assert abs(sc.e**2 * dos * v_f * flux * width / sharvin(width) - 1) < 1e-10

# --- wide slit: Stokes term plus the edge-layer term
edge_shift = 0.5e-3 + sum(
    quad(lambda q: np.log(q * line_response(q)) / q**2, lo, hi)[0]
    for lo, hi in [(1e-3, 1.0), (1.0, np.inf)])
edge_shift /= pi
edge_term = pi**2 / 4 * edge_shift
wide = 200.0
wide_rest = slit_ratio(wide) - stokes(wide * mfp) / sharvin(wide * mfp)
assert abs(wide_rest - edge_term) < 0.015

# --- bound and quality of the simple sum on a coarse scan of widths
scan = np.geomspace(1e-3, 200, 25)
ratios = np.array([slit_ratio(s) for s in scan])
sums = 1 + stokes(scan * mfp) / sharvin(scan * mfp)
assert np.all(ratios > 1)
deviation = sums / ratios - 1
worst = np.argmax(np.abs(deviation))
assert abs(deviation[worst]) < 0.10


def excess_power(s):
    """Local power of w in G - G_S."""
    up, down = s * 1.05, s / 1.05
    top = up * (slit_ratio(up) - 1)
    bottom = down * (slit_ratio(down) - 1)
    return np.log(top / bottom) / np.log(up / down)


# --- effects that the model leaves out
ratio = slit_ratio(width / mfp)
r_sharvin = 1 / sharvin(width)
r_slit = r_sharvin / ratio
mfp_loss = v_f * mass * mobility / sc.e
gurzhi = np.sqrt(mfp * mfp_loss) / 2
sigma = density * sc.e * mobility
r_ohmic = 2 / (pi * sigma) * np.log(reservoir / gurzhi)
r_thick = 12 * eta * thickness / ((density * sc.e)**2 * width**3)
assert r_slit + r_ohmic + r_thick < r_sharvin
mu = kt * np.log(np.expm1(e_f / kt))
thermal = quad(lambda z: np.sqrt(z * kt / e_f)
               / (4 * np.cosh((z - mu / kt) / 2)**2), 0, mu / kt + 40)[0]
mfp_estimate = v_f * sc.hbar * e_f / kt**2
slow_third = slit_ratio(width / mfp, third_rate=0.1)

print("GENERAL RESULTS (dimensionless)")
print(f"viscosity / (n m v l), angular solution: {viscosity_factor:.4f}")
print(f"gain per decade of distance, momentum kept: {gain_conserving:.4f}")
print(f"same, momentum not kept: {gain_relaxing:.4f}")
print(f"same from slit equation, w/l 1e-3 to 1e-4: {excess_4-excess_3:.4f}")
print(f"edge shift delta/l: {edge_shift:.4f}")
print(f"predicted (G-G_vis)/G_S, wide slit: {edge_term:.4f}")
print(f"solved (G-G_vis)/G_S at w/l=200: {wide_rest:.4f}")
print(f"smallest G/G_S in scan w/l=0.001..200: {ratios.min():.5f}")
print(f"largest error of simple sum in coarse scan: {100*deviation[worst]:.2f} %")
print(f"  found at w/l = {scan[worst]:.3f}")
for s in (0.01, 1.0, 2.0, 100.0):
    print(f"power of w in G-G_S at w/l={s:g}: {excess_power(s):.3f}")
print("EXAMPLE INPUTS")
print(f"density: {density*1e-4:.2e} cm^-2; mass: {mass/sc.m_e:.3f} m_e")
print(f"temperature: {temperature:.0f} K; l: {mfp*1e9:.0f} nm")
print(f"mobility: {mobility*1e4:.1e} cm^2/Vs")
print(f"reservoir radius: {reservoir*1e6:.0f} um")
print(f"wall thickness: {thickness*1e9:.0f} nm")
print("EXAMPLE RESULTS")
print(f"k_F: {k_f*1e-9:.4f} nm^-1; v_F: {v_f:.3e} m/s")
print(f"E_F: {e_f/sc.e*1e3:.2f} meV; kT: {kt/sc.e*1e3:.3f} meV")
print(f"viscosity eta: {eta:.3e} kg/s")
print("w (nm), G_S (mS), G_vis (mS), G_S+G_vis (mS), G solved (mS), G/G_S")
for w in np.array([100, 200, 400, 800, 1600]) * 1e-9:
    g_s, g_v, g_r = sharvin(w), stokes(w), slit_ratio(w / mfp)
    print(f"{w*1e9:5.0f} {g_s*1e3:8.4f} {g_v*1e3:8.4f} "
          f"{(g_s+g_v)*1e3:8.4f} {g_s*g_r*1e3:8.4f} {g_r:7.4f}")
print(f"width where G_vis = G_S: {16*mfp/pi**2*1e9:.0f} nm")
print(f"main case w: {width*1e9:.0f} nm; channels: {k_f*width/pi:.1f}")
print(f"Sharvin resistance: {r_sharvin:.1f} ohm")
print(f"slit resistance with collisions: {r_slit:.1f} ohm")
print("NEGLECTED EFFECTS, MAIN CASE")
print(f"momentum-loss mean free path: {mfp_loss*1e6:.2f} um")
print(f"viscous-to-ohmic crossover length: {gurzhi*1e6:.3f} um")
print(f"ohmic resistance beyond the crossover length only: {r_ohmic:.1f} ohm")
print(f"wall-thickness resistance (Poiseuille, order of magnitude): {r_thick:.1f} ohm")
print(f"sum with slit resistance, momentum loss nearer the slit left out: {r_slit+r_ohmic+r_thick:.1f} ohm")
print(f"thermal factor on G_S at fixed density: {thermal:.4f}")
print(f"one channel as share of G_S: {100*pi/(k_f*width):.1f} %")
print(f"G/G_S if harmonic 3 relaxes at 0.1 of the rate: {slow_third:.4f}")
print(f"l from hbar v E_F/(kT)^2, rough: {mfp_estimate*1e9:.0f} nm")
print(f"bias at which eV = kT: {kt/sc.e*1e3:.2f} mV")
print("checks complete")
```

Printed output:

```
GENERAL RESULTS (dimensionless)
viscosity / (n m v l), angular solution: 0.2500
gain per decade of distance, momentum kept: 0.5756
same, momentum not kept: -0.5756
same from slit equation, w/l 1e-3 to 1e-4: 0.5719
edge shift delta/l: 0.4171
predicted (G-G_vis)/G_S, wide slit: 1.0293
solved (G-G_vis)/G_S at w/l=200: 1.0312
smallest G/G_S in scan w/l=0.001..200: 1.00210
largest error of simple sum in coarse scan: -6.35 %
  found at w/l = 0.447
power of w in G-G_S at w/l=0.01: 1.849
power of w in G-G_S at w/l=1: 1.872
power of w in G-G_S at w/l=2: 1.914
power of w in G-G_S at w/l=100: 1.999
EXAMPLE INPUTS
density: 2.50e+11 cm^-2; mass: 0.070 m_e
temperature: 20 K; l: 400 nm
mobility: 1.0e+06 cm^2/Vs
reservoir radius: 10 um
wall thickness: 50 nm
EXAMPLE RESULTS
k_F: 0.1253 nm^-1; v_F: 2.073e+05 m/s
E_F: 8.55 meV; kT: 1.723 meV
viscosity eta: 3.304e-18 kg/s
w (nm), G_S (mS), G_vis (mS), G_S+G_vis (mS), G solved (mS), G/G_S
  100   0.3091   0.0477   0.3568   0.3782  1.2235
  200   0.6182   0.1907   0.8089   0.8642  1.3980
  400   1.2364   0.7627   1.9991   2.1268  1.7201
  800   2.4728   3.0507   5.5236   5.7784  2.3367
 1600   4.9457  12.2029  17.1486  17.5837  3.5554
width where G_vis = G_S: 648 nm
main case w: 800 nm; channels: 31.9
Sharvin resistance: 404.4 ohm
slit resistance with collisions: 173.1 ohm
NEGLECTED EFFECTS, MAIN CASE
momentum-loss mean free path: 8.25 um
viscous-to-ohmic crossover length: 0.908 um
ohmic resistance beyond the crossover length only: 38.1 ohm
wall-thickness resistance (Poiseuille, order of magnitude): 24.1 ohm
sum with slit resistance, momentum loss nearer the slit left out: 235.3 ohm
thermal factor on G_S at fixed density: 0.9790
one channel as share of G_S: 3.1 %
G/G_S if harmonic 3 relaxes at 0.1 of the rate: 3.2368
l from hbar v E_F/(kT)^2, rough: 393 nm
bias at which eV = kT: 1.72 mV
checks complete
```
